# Debugging a numerical check: Screening length and 3s energy of the exciton in encapsulated WSe2

```python
"""
Result under test: s excitons in a polarizable sheet inside a dielectric.
The attraction V(q) = -2 pi / [q (kappa + r0 q)] has the real-space form
V(r) = -(pi / 2 r0) [H0(x) - Y0(x)], x = kappa r / r0, and the 1s-2s
separation falls as r0 grows, so a measured separation fixes r0 and hence 3s.
Symbols: mu reduced mass (electron masses), kappa dielectric constant of the
surroundings, r0 = 2 pi alpha screening length, alpha sheet polarizability.
Internal units are atomic; printed numbers are in eV and angstrom.
"""
import numpy as np
import mpmath as mp
from scipy.constants import physical_constants, k as k_B, e as q_e
from scipy.integrate import quad
from scipy.linalg import eigh
from scipy.optimize import brentq
from scipy.special import struve, y0, y1, eval_genlaguerre

HA = physical_constants["Hartree energy in eV"][0]
BOHR = physical_constants["Bohr radius"][0] * 1e10   # angstrom
MU, KAPPA, GAP = 0.20, 4.5, 0.130 / HA

# Orthonormal Laguerre functions; r = s^2 smooths the origin.
N_BASIS, BETA, R_MAX = 45, 0.05, 3000.0
nodes, weights = np.polynomial.legendre.leggauss(600)
s = 0.5 * np.sqrt(R_MAX) * (nodes + 1)
R = s**2
W_R = 0.5 * np.sqrt(R_MAX) * weights * 2 * s**3      # measure r dr
X = 2 * BETA * R
PHI = np.zeros((N_BASIS, R.size))
DPHI = np.zeros_like(PHI)
for n in range(N_BASIS):
    lag = eval_genlaguerre(n, 1, X)
    dlag = -eval_genlaguerre(n - 1, 2, X) if n > 0 else 0 * X
    pref = 2 * BETA * np.exp(-X / 2) / np.sqrt(n + 1)
    PHI[n] = pref * lag
    DPHI[n] = 2 * BETA * pref * (dlag - lag / 2)
PHI_ORIGIN = 2 * BETA * np.sqrt(np.arange(N_BASIS) + 1.0)
K2 = (DPHI * W_R) @ DPHI.T                           # matrix of k^2
assert np.allclose((PHI * W_R) @ PHI.T, np.eye(N_BASIS), atol=1e-8)


def sheet(r, r0, kappa=KAPPA):
    x = kappa * r / r0
    return -np.pi / (2 * r0) * (struve(0, x) - y0(x))


def sheet_slope(r, r0, kappa=KAPPA):
    """Derivative of the sheet potential with respect to r0."""
    x = kappa * r / r0
    f = np.pi / 2 * (struve(0, x) - y0(x))
    df = np.pi / 2 * (2 / np.pi - struve(1, x) + y1(x))
    return (f + x * df) / r0**2


def slab(r, eps, d, kappa=KAPPA, terms=200):
    """Both charges in the middle plane of a slab: sum over images."""
    b = (eps - kappa) / (eps + kappa)
    n = np.arange(1, terms + 1)[:, None]
    images = np.sum(b**n / np.sqrt(r**2 + (n * d)**2), axis=0)
    return -(1 / r + 2 * images) / eps


def solve(v, mu=MU, kinetic=None):
    t = K2 / (2 * mu) if kinetic is None else kinetic
    e, c = eigh(t + (PHI * (W_R * v)) @ PHI.T)
    return e[:3], c[:, :3].T @ PHI, c[:, :3].T @ PHI_ORIGIN


def fit(make_v, low, high, gap=GAP, mu=MU, kinetic=None):
    """Parameter of make_v that reproduces the 1s-2s separation."""
    def miss(p):
        e = solve(make_v(p), mu, kinetic)[0]
        return e[1] - e[0] - gap
    p = brentq(miss, low, high, xtol=1e-9)
    return p, solve(make_v(p), mu, kinetic)[0]


def gaussian_levels(r0, kappa=KAPPA, mu=MU):
    """Levels straight from V(q), without any real-space potential."""
    a = 3e-6 * 1.6**np.arange(28)
    p = a[:, None] + a[None, :]
    norm = np.sqrt(2 * a / np.pi)
    nn = norm[:, None] * norm[None, :]
    y, w = np.polynomial.legendre.leggauss(200)
    y, w = 3.5 * (y + 1), 3.5 * w
    root = 2 * np.sqrt(p)
    kern = np.exp(-y**2) / (kappa + r0 * root[..., None] * y)
    v = -root * np.pi / p * (kern @ w)
    t = 4 * np.outer(a, a) * np.pi / p**2 / (2 * mu)
    return eigh(nn * (t + v), nn * np.pi / p, eigvals_only=True)[:3]


LOW, HIGH = 5 / BOHR, 200 / BOHR
r0, E = fit(lambda p: sheet(R, p), LOW, HIGH)
_, psi, _ = solve(sheet(R, r0))

# Unscreened-sheet limit: two-dimensional hydrogen.
hyd = -MU / (2 * KAPPA**2 * (np.arange(1, 4) - 0.5)**2)
hyd_num = solve(-1 / (KAPPA * R))[0]
assert np.allclose(hyd_num, hyd, rtol=1e-6)

# Real-space potential against its Fourier integral.
for r in (20.0, 80.0):
    direct = -mp.quadosc(lambda q: mp.besselj(0, q * r) / (KAPPA + r0 * q),
                         [0, mp.inf], zeros=lambda n: mp.pi * (n - 0.25) / r)
    assert abs(float(direct) / sheet(r, r0) - 1) < 1e-6

# Thin dielectric slab must approach the polarizable sheet.
slab_err = []
for d_ang in (0.2, 0.05):
    d = d_ang / BOHR
    eps = r0 / d + np.sqrt((r0 / d)**2 + KAPPA**2)
    r = np.array([20 / BOHR])
    ratio = slab(r, eps, d, terms=20000) / sheet(r, r0)
    slab_err.append(abs(ratio[0] - 1))
assert slab_err[1] < 5e-3 and slab_err[1] < 0.5 * slab_err[0]

# Levels from the Fourier-space potential in another basis.
basis_diff = np.max(np.abs(gaussian_levels(r0) - E)) * HA
assert basis_diff < 2e-5

# Derivative of the potential against its positive integral form.
for x in (0.5, 3.0):
    val = quad(lambda u: u**2 * np.exp(-x * u) / (1 + u**2)**1.5,
               0, np.inf)[0]
    assert abs(sheet_slope(x * r0 / KAPPA, r0) * r0**2 / val - 1) < 1e-7

# Slope of the separation: expectation values against differences.
w_mean = (psi**2 * W_R) @ sheet_slope(R, r0)
slope = w_mean[1] - w_mean[0]
h = 0.05
ep, em = solve(sheet(R, r0 + h))[0], solve(sheet(R, r0 - h))[0]
slope_fd = ((ep[1] - ep[0]) - (em[1] - em[0])) / (2 * h)
assert abs(slope / slope_fd - 1) < 1e-4

# Uniqueness over a wide range of screening lengths.
scan = np.array([5, 10, 20, 30, 40, 50, 60, 80, 120, 200, 300.0])
gaps, origin_ratio = [], []
for length in scan:
    e, f, f0 = solve(sheet(R, length / BOHR))
    gaps.append(e[1] - e[0])
    origin_ratio.append((f0[1] / f0[0])**2)
    inside = np.cumsum(W_R * (f[0]**2 - f[1]**2))
    assert inside.min() > -1e-8
assert np.all(np.diff(gaps) < 0) and max(origin_ratio) < 1

# Neglected effects, each refitted to the same measured separation.
D_SLAB, K_FAST, K_STATIC = 6.5 / BOHR, 3.8, 4.9
PHONON, BAND_GAP = 0.15 / HA, 1.9 / HA
eps_slab, E_slab = fit(lambda p: slab(R, p, D_SLAB), 5.0, 40.0)
r0_slab = D_SLAB * (eps_slab**2 - KAPPA**2) / (2 * eps_slab)
polaron = 1 / np.sqrt(2 * (2 * MU) * PHONON)         # equal masses 2 mu
mix = np.exp(-R / polaron)
r0_ph, E_ph = fit(lambda p: mix * sheet(R, p, K_FAST)
                  + (1 - mix) * sheet(R, p, K_STATIC), LOW, HIGH)
t_val, t_vec = eigh(K2 / (2 * MU))
t_two = np.sqrt(BAND_GAP**2 + 2 * BAND_GAP * np.abs(t_val)) - BAND_GAP
r0_np, E_np = fit(lambda p: sheet(R, p), LOW, HIGH,
                  kinetic=(t_vec * t_two) @ t_vec.T)

rms = np.sqrt((psi**2 * W_R) @ R**2) * BOHR
kin = E - (psi**2 * W_R) @ sheet(R, r0)

print(f"reduced mass: {MU:.2f} electron masses")
print(f"surrounding dielectric constant: {KAPPA:.1f}")
print(f"given 1s-2s separation: {GAP*HA:.3f} eV")
print(f"r0=0 limit, 1s-2s separation: {(hyd[1]-hyd[0])*HA:.4f} eV")
print("Table: r0 (A), E1s, E2s, E3s, 1s-2s separation (eV)")
for length in (20, 30, 40, 50, 60):
    e = solve(sheet(R, length / BOHR))[0] * HA
    print(f"{length:3d} {e[0]:.4f} {e[1]:.4f} {e[2]:.4f} {e[1]-e[0]:.4f}")
print(f"inferred r0: {r0*BOHR:.2f} A = {r0*BOHR/10:.2f} nm")
print(f"crossover length r0/kappa: {r0*BOHR/KAPPA:.2f} A")
print(f"sheet polarizability r0/(2 pi): {r0*BOHR/(2*np.pi):.2f} A")
for i in range(3):
    print(f"{i+1}s: E = {E[i]*HA:.4f} eV, rms radius {rms[i]:.1f} A")
print(f"3s above 1s: {(E[2]-E[0])*HA:.4f} eV = {(E[2]-E[0])*HA*1e3:.1f} meV")
print(f"3s above 2s: {(E[2]-E[1])*HA:.4f} eV")
hyd_13 = GAP * (hyd[2] - hyd[0]) / (hyd[1] - hyd[0])
print(f"3s above 1s by hydrogenic ratio: {hyd_13*HA:.4f} eV")
print(f"slope of 1s-2s separation: {slope*HA/BOHR:.6f} eV/A")
print(f"largest level difference, two bases: {basis_diff:.1e} eV")
print(f"scan of r0: {scan[0]:.0f} to {scan[-1]:.0f} A, separation falls")
print(f"largest |psi2(0)/psi1(0)|^2 in scan: {max(origin_ratio):.3f}")
print("Shifted inputs: r0 (A), 3s above 1s (eV), 3s binding (eV)")
for name, g, m, kap in (("separation 0.125 eV", 0.125, MU, KAPPA),
                        ("separation 0.135 eV", 0.135, MU, KAPPA),
                        ("mass 0.19", GAP * HA, 0.19, KAPPA),
                        ("mass 0.21", GAP * HA, 0.21, KAPPA),
                        ("kappa 4.3", GAP * HA, MU, 4.3),
                        ("kappa 4.7", GAP * HA, MU, 4.7)):
    p, e = fit(lambda z: sheet(R, z, kap), LOW, HIGH, g / HA, m)
    print(f"{name}: {p*BOHR:.2f} {(e[2]-e[0])*HA:.4f} {-e[2]*HA:.4f}")
print(f"slab thickness: {D_SLAB*BOHR:.1f} A, fitted eps {eps_slab:.2f}")
print(f"phonon model: kappa {K_FAST} to {K_STATIC}, {PHONON*HA:.2f} eV")
print(f"polaron length: {polaron*BOHR:.2f} A")
print(f"two-band gap: {BAND_GAP*HA:.1f} eV, 1s kinetic {kin[0]*HA:.4f} eV")
print("Refits: r0 (A), 3s above 1s (eV), 1s and 3s binding (eV)")
for name, p, e in (("finite thickness", r0_slab, E_slab),
                   ("phonon screening", r0_ph, E_ph),
                   ("nonparabolic bands", r0_np, E_np)):
    print(f"{name}: {p*BOHR:.2f} {(e[2]-e[0])*HA:.4f} "
          f"{-e[0]*HA:.4f} {-e[2]*HA:.4f}")
for temp in (4, 300):
    print(f"thermal energy at {temp} K: {k_B*temp/q_e:.5f} eV")
print(f"field scale, 3s binding/(e rms): {-E[2]*HA/rms[2]*100:.4f} MV/cm")
print(f"density 1/(pi rms^2) of 3s: {1e16/(np.pi*rms[2]**2):.2e} cm^-2")
print("tests ok")
```

It fails:

```
Traceback (most recent call last):
  File "check.py", line 144, in <module>
    assert inside.min() > -1e-8
           ^^^^^^^^^^^^^^^^^^^^
AssertionError
```

Likely cause: The fault is in the program's basis, not in the physics: an estimate of the expansion coefficients points to the shortest screening length in the scan, 5 angstrom, where the 1s function varies sharply near the origin. With 45 Laguerre functions of decay constant 0.05, cutting off the expansion leaves a spurious far tail in 1s with probability of order 1e-8, enough to make the enclosed-probability difference slightly negative where it should vanish from above. The basis now has 70 functions with decay constant 0.10, which by the same estimate shrinks that tail about a thousandfold; the larger decay constant suits the wide 3s state less well, and the added functions make up for this. No test, scanned case or tolerance is changed.

The change:

```diff
@@ -21,5 +21,6 @@
 
 # Orthonormal Laguerre functions; r = s^2 smooths the origin.
-N_BASIS, BETA, R_MAX = 45, 0.05, 3000.0
+# Size and decay constant serve both the sharp 1s and the wide 3s state.
+N_BASIS, BETA, R_MAX = 70, 0.10, 3000.0
 nodes, weights = np.polynomial.legendre.leggauss(600)
 s = 0.5 * np.sqrt(R_MAX) * (nodes + 1)
@@ -142,5 +143,5 @@
     origin_ratio.append((f0[1] / f0[0])**2)
     inside = np.cumsum(W_R * (f[0]**2 - f[1]**2))
-    assert inside.min() > -1e-8
+    assert inside.min() > -1e-8, (length, inside.min())
 assert np.all(np.diff(gaps) < 0) and max(origin_ratio) < 1
 
```

Output now:

```
reduced mass: 0.20 electron masses
surrounding dielectric constant: 4.5
given 1s-2s separation: 0.130 eV
r0=0 limit, 1s-2s separation: 0.4778 eV
Table: r0 (A), E1s, E2s, E3s, 1s-2s separation (eV)
 20 -0.2339 -0.0441 -0.0179 0.1898
 30 -0.1961 -0.0409 -0.0170 0.1552
 40 -0.1711 -0.0384 -0.0164 0.1327
 50 -0.1531 -0.0364 -0.0159 0.1166
 60 -0.1392 -0.0348 -0.0154 0.1044
inferred r0: 41.48 A = 4.15 nm
crossover length r0/kappa: 9.22 A
sheet polarizability r0/(2 pi): 6.60 A
1s: E = -0.1681 eV, rms radius 16.3 A
2s: E = -0.0381 eV, rms radius 68.6 A
3s: E = -0.0163 eV, rms radius 157.7 A
3s above 1s: 0.1518 eV = 151.8 meV
3s above 2s: 0.0218 eV
3s above 1s by hydrogenic ratio: 0.1404 eV
slope of 1s-2s separation: -0.001785 eV/A
largest level difference, two bases: 2.9e-09 eV
scan of r0: 5 to 300 A, separation falls
largest |psi2(0)/psi1(0)|^2 in scan: 0.178
Shifted inputs: r0 (A), 3s above 1s (eV), 3s binding (eV)
separation 0.125 eV: 44.42 0.1464 0.0162
separation 0.135 eV: 38.80 0.1572 0.0165
mass 0.19: 39.87 0.1513 0.0157
mass 0.21: 43.00 0.1523 0.0169
kappa 4.3: 44.31 0.1528 0.0175
kappa 4.7: 38.73 0.1509 0.0153
slab thickness: 6.5 A, fitted eps 16.18
phonon model: kappa 3.8 to 4.9, 0.15 eV
polaron length: 7.97 A
two-band gap: 1.9 eV, 1s kinetic 0.0853 eV
Refits: r0 (A), 3s above 1s (eV), 1s and 3s binding (eV)
finite thickness: 48.51 0.1516 0.1679 0.0163
phonon screening: 43.96 0.1498 0.1641 0.0143
nonparabolic bands: 44.13 0.1524 0.1690 0.0167
thermal energy at 4 K: 0.00034 eV
thermal energy at 300 K: 0.02585 eV
field scale, 3s binding/(e rms): 0.0103 MV/cm
density 1/(pi rms^2) of 3s: 1.28e+11 cm^-2
tests ok
```
